# Four-terminal reciprocity from Onsager symmetry and current conservation

A Hall cross whose voltage arms do not face each other gives a reading that mixes two things: the Hall voltage and part of the ordinary voltage drop along the current. In the example worked out below, the reading divided by the current is $141.0\ \Omega$ at a field of $0.05$ T. Taken as a pure Hall resistance $B/(ne)$, it would give an electron density of $2.2\times10^{11}\ \mathrm{cm^{-2}}$, although the model contains $3.0\times10^{11}\ \mathrm{cm^{-2}}$. Reversing the field does not merely change the sign of the reading: it becomes $-66.5\ \Omega$. Such a pair of numbers need not mean that anything is wrong, since the reading of a misaligned cross is in general neither odd nor even in the field. A linear conductor does obey a rule that connects two different measurements: the resistance stays the same when the field is reversed and, at the same time, the current pair and the voltage pair exchange roles.

Consider a conductor with $N$ terminals at voltages $V_j$. Let $I_i$ be the current entering the conductor at terminal $i$, so that a current leaving is negative. For small voltages the response is linear,

$$I_i=\sum_{j=1}^{N}G_{ij}(B)\,V_j .$$

The starting point is the Onsager relation

$$G_{ij}(B)=G_{ji}(-B),\qquad\text{that is}\qquad G(B)^{T}=G(-B).$$

Here $B$ stands for everything that changes sign under time reversal: the applied field, and also any magnetization in or near the sample. For a four-terminal measurement, a current $I$ enters at $m$ and leaves at $n$, while every other terminal carries no net current. The measured resistance is

$$R_{mn,kl}(B)=\frac{V_k-V_l}{I}.$$

The first pair of indices names the current terminals and the second pair the voltage terminals. The order within a pair matters, since interchanging $k$ and $l$, or $m$ and $n$, changes the sign. The claim is

$$R_{mn,kl}(B)=R_{kl,mn}(-B).$$

Current conservation says that the currents entering add up to zero whatever the voltages are:

$$0=\sum_i I_i=\sum_j\Big(\sum_i G_{ij}(B)\Big)V_j .$$

Since the $V_j$ are arbitrary, each bracket vanishes, so every column of $G$ sums to zero. This holds at $-B$ as well, and with the Onsager relation it fixes the rows:

$$\sum_j G_{ij}(B)=\sum_j G_{ji}(-B)=0 .$$

Equal voltages on all terminals therefore drive no current. Adding a constant to all voltages changes nothing measurable, as it must if only voltage differences count.

The resistance is defined only if the prescribed currents determine the voltage differences. This needs one more physical assumption. The power delivered to the conductor is $\sum_i V_iI_i=V^{T}GV$, and in a passive, connected conductor it is positive unless all voltages are equal. One case where this can be seen directly is a matrix whose off-diagonal elements are all negative or zero. Let $S=(G+G^{T})/2$, whose rows and columns also sum to zero. Then

$$-\frac12\sum_{i,j}S_{ij}(V_i-V_j)^2=-\frac12\sum_{i,j}S_{ij}\big(V_i^2+V_j^2\big)+\sum_{i,j}S_{ij}V_iV_j=V^{T}GV .$$

The terms with $V_i^2$ and $V_j^2$ drop out because of the zero sums, and the antisymmetric part of $G$ contributes nothing to $V^{T}GV$. The left side is a sum of non-negative terms. It vanishes only if all terminals linked by nonzero $S_{ij}$ share one voltage.

Now suppose $GV=0$. Then $V^{T}GV=0$, so all voltages are equal. The solutions of $GV=0$ thus form a one-dimensional space, and $G$ has rank $N-1$. Every vector $GV$ has entries adding up to zero, and the vectors with that property also form a space of dimension $N-1$. The two spaces coincide. Any set of injected currents with zero sum can therefore be produced, and it fixes the voltages up to a common constant. If the conductor fell into two separate pieces, this would fail: no steady current could pass from one piece to the other, and the voltage between them would be undetermined.

Let $e_m$ be the column vector with a one at position $m$ and zeros elsewhere. The first experiment is done at field $B$, with current $I$ from $m$ to $n$. The second is done at $-B$, with current $I'$ from $k$ to $l$. Their voltages $V$ and $V'$ satisfy

$$G(B)V=I(e_m-e_n),\qquad G(-B)V'=I'(e_k-e_l).$$

Multiply the first equation from the left by $V'^{T}$:

$$V'^{T}G(B)V=I\,(V'_m-V'_n).$$

The left side is a single number and equals its own transpose. Using first this fact, then the Onsager relation, then the second experiment, one finds

$$V'^{T}G(B)V=V^{T}G(B)^{T}V'=V^{T}G(-B)V'=I'\,(V_k-V_l).$$

The two results are equal. Division by $II'$ gives

$$\frac{V_k-V_l}{I}=\frac{V'_m-V'_n}{I'} .$$

The left side is $R_{mn,kl}(B)$. The right side is the voltage between $m$ and $n$ per unit current from $k$ to $l$ at reversed field, which is $R_{kl,mn}(-B)$. This proves the claim.

The Onsager relation does the work in the exchange itself. Conservation and the positivity of the power ensure that the answer has a meaning: the voltages exist and are fixed up to a common constant, which drops out of both differences. Nothing in the argument required $N=4$, so further terminals may be present as long as they float. For random non-symmetric six-terminal matrices with zero row and column sums, with the transposed matrix standing for the reversed field, the two sides agreed to $4\times10^{-16}$ in the units of the model.

The pairs may also overlap. If they coincide, the theorem becomes $R_{mn,mn}(B)=R_{mn,mn}(-B)$: a two-terminal resistance is even in the field. At $B=0$ it becomes the familiar reciprocity of a resistor network, $R_{mn,kl}=R_{kl,mn}$. What does not follow is that $R_{mn,kl}$ with two different pairs is even in $B$.

If the conductor has exactly four terminals, and $m,n,k,l$ are all different, the resistance can be written out, which gives a second proof for this case and a formula for numbers. Put $V_l=0$ and leave out the equation for $I_l$, which follows from the other three by conservation. The unknowns are $V_m,V_n,V_k$, with currents $I,-I,0$. Let $D$ be the determinant of $G$ with row $l$ and column $l$ removed. Cramer's rule gives

$$V_k=\frac1D\begin{vmatrix}G_{mm}&G_{mn}&I\\G_{nm}&G_{nn}&-I\\G_{km}&G_{kn}&0\end{vmatrix}.$$

Add the first row to the second, which leaves the determinant unchanged. The last entry of the second row becomes zero. The zero column sums turn its other entries into

$$G_{mm}+G_{nm}=-(G_{km}+G_{lm}),\qquad G_{mn}+G_{nn}=-(G_{kn}+G_{ln}).$$

Expansion along the third column now leaves one term:

$$V_kD=I\big[-(G_{km}+G_{lm})G_{kn}+(G_{kn}+G_{ln})G_{km}\big].$$

The products $G_{km}G_{kn}$ cancel, and since $V_l=0$,

$$R_{mn,kl}=\frac{G_{km}G_{ln}-G_{kn}G_{lm}}{D}.$$

It remains to show that $D$ does not depend on which terminal is grounded. Let $A$ be the adjugate of $G$, the transposed matrix of its cofactors. Since $\det G=0$, we have $GA=0$ and $AG=0$. The first equation says that each column of $A$ solves $GV=0$, so its entries are all equal. The second says the same of each row of $A$, because $G^{T}=G(-B)$ also has only constant vectors in its kernel. All cofactors of $G$ are therefore equal, and $D$ is one of them. A determinant does not change under transposition, so $D(-B)=D(B)$. The exchanged measurement at reversed field is then

$$R_{kl,mn}(-B)=\frac{G_{mk}(-B)G_{nl}(-B)-G_{ml}(-B)G_{nk}(-B)}{D(-B)}=\frac{G_{km}G_{ln}-G_{lm}G_{kn}}{D},$$

where the elements on the right are taken at $+B$. This is $R_{mn,kl}(B)$ again.

For the example, take a two-dimensional electron gas with sheet density $n=3\times10^{11}\ \mathrm{cm^{-2}}$ and mobility $\mu=10^5\ \mathrm{cm^2/Vs}$, in a field $B=0.05$ T along $z$. With coordinates in µm, the body of the cross fills $30<x<70$, $30<y<70$. Four arms, each 20 µm wide, lead to the edges of a square of side 100 µm. The left arm lies at $40<y<60$, the right at $50<y<70$, the top at $30<x<50$ and the bottom at $50<x<70$. The arm ends are ideal contacts, numbered 1 (left), 2 (right), 3 (top) and 4 (bottom).

The electrons obey the Drude law with a single relaxation time. For charge $-e$ and sheet current density $\mathbf j$ it reads

$$\mathbf E=\rho_0\,\mathbf j+\frac{1}{ne}\,\mathbf j\times\mathbf B,\qquad \rho_0=\frac{1}{ne\mu}=208.05\ \Omega .$$

Inverting this relation gives $\mathbf j=\sigma(B)\mathbf E$. Reversing $B$ changes the sign of the off-diagonal elements of $\sigma$, which are opposite to each other, so $\sigma(-B)=\sigma(B)^{T}$. The terminal relation follows from the local one. Let $\phi$ be the potential at field $B$ for terminal voltages $V$, and $\phi'$ that at $-B$ for voltages $V'$. Since $\nabla\cdot\mathbf j=0$ and no current crosses the free edges, integration by parts gives

$$\sum_iV'_iI_i=\int\nabla\phi'\cdot\sigma(B)\nabla\phi\,dA=\int\nabla\phi\cdot\sigma(-B)\nabla\phi'\,dA=\sum_iV_iI'_i .$$

This says $V'^{T}G(B)V=V^{T}G(-B)V'$ for all $V$ and $V'$, which is the Onsager relation for $G$. The density need not be uniform for this step.

A finite-element solution at $+B$ gives, in mS,

$$G(B)=\begin{pmatrix}1.71256&-0.47999&-0.56578&-0.66679\\-0.46939&1.60089&-0.66074&-0.47076\\-0.80735&-0.43065&1.67322&-0.43521\\-0.43582&-0.69024&-0.44670&1.57276\end{pmatrix}.$$

The solution at $-B$, listed in the numerical output, is the transpose. Rows and columns sum to zero within rounding. The off-diagonal elements are all negative, so the positivity shown above applies. The matrix is clearly not symmetric: $G_{31}$ and $G_{13}$ differ by about $0.24$ mS.

Removing the fourth row and column and expanding along the first row gives

$$D=4.1000-0.6330-0.8456=2.6214\ \mathrm{mS^3}.$$

For current from left to right and voltage between top and bottom, the numerator is

$$G_{31}G_{42}-G_{32}G_{41}=0.80735\times0.69024-0.43065\times0.43582=0.3696\ \mathrm{mS^2}.$$

The ratio is $0.1410\ \mathrm{k\Omega}$, so $R_{12,34}(B)=141.0\ \Omega$. In a separate calculation of the exchanged measurement, current was injected at the top and extracted at the bottom at field $-B$, with the left and right contacts floating. It gave $R_{34,12}(-B)=140.99\ \Omega$, equal to the directly simulated $R_{12,34}(B)$. Over all choices of the two pairs, including overlapping ones, the largest difference between the two sides was $2\times10^{-11}\ \Omega$. This agreement concerns the symmetry and says nothing about the accuracy of the mesh. Halving the cell size to 0.625 µm moved $R_{12,34}$ by $-0.05\ \Omega$, which indicates the size of the mesh error.

With the field reversed but the wiring kept, the same formula gives

$$R_{12,34}(-B)=\frac{0.56578\times0.47076-0.66074\times0.66679}{2.6214}\ \mathrm{k\Omega}=-66.5\ \Omega .$$

By the theorem this must also be the exchanged reading at $+B$, and the simulation gives $R_{34,12}(B)=-66.5\ \Omega$. Exchanging the leads at fixed field thus supplies the reading that would otherwise require reversing the magnet. The parts of $R_{mn,kl}$ that are odd and even in the field follow from one polarity:

$$R^{\rm odd}=\frac{R_{mn,kl}(B)-R_{kl,mn}(B)}2,\qquad R^{\rm even}=\frac{R_{mn,kl}(B)+R_{kl,mn}(B)}2 .$$

Here $R^{\rm odd}=(140.99+66.47)/2=103.7\ \Omega$ and $R^{\rm even}=(140.99-66.47)/2=37.3\ \Omega$.

To read these numbers, consider a uniform sample without holes whose arms are long. Take the curl of the Drude law in the steady state, where $\nabla\times\mathbf E=0$. The Hall field has components $(B/ne)(j_y,-j_x)$, and the $z$ component of its curl is $-(B/ne)\nabla\cdot\mathbf j=0$. Hence $\nabla\times\mathbf j=0$, as without a field. Together with $\nabla\cdot\mathbf j=0$, no flow through the free edges, and uniform flow far along the current arms, this determines $\mathbf j$ independently of $B$. The voltage between top and bottom is minus the integral of $\mathbf E$ along a path from 4 to 3:

$$V_3-V_4=-\rho_0\int_4^3\mathbf j\cdot d\mathbf l+\frac{B}{ne}\int_4^3(j_x\,dy-j_y\,dx).$$

The first term does not depend on $B$. The last integral is the current crossing the path from left to right, which is $I$. Therefore

$$R_{12,34}(B)=R_{12,34}(0)+\frac{B}{ne}.$$

In the exchanged measurement, the path from 2 to 1 is crossed by the current in the opposite sense, and the Hall term is $-B/(ne)$. This is the sign the theorem demands.

The ideal Hall resistance is $B/(ne)=104.0\ \Omega$. The odd part is $0.3\ \Omega$ smaller, and the density read from it, $B/(eR^{\rm odd})=3.01\times10^{11}\ \mathrm{cm^{-2}}$, is $0.3\%$ above the input. The mesh shift is several times smaller than this difference, so the finite length of the arms is the likely cause, though the arm length was not varied. The even part agrees with the separately computed zero-field value, $37.3\ \Omega$. Two offsets contribute to it with opposite signs. The top arm sits closer to the left contact, where the current enters and the potential is higher, and this makes the reading more positive. The right arm sits higher than the left one, so the current also drifts upward, towards lower potential, and this makes the reading more negative. The first effect is the larger one here.

Resistance in series with the contacts does not disturb the four-terminal value for distinct terminals. The currents injected into the inner conductor are unchanged, and a floating probe has no voltage drop across its own contact. With $50$, $80$, $120$ and $60\ \Omega$ added at terminals 1 to 4, $R_{12,34}$ stays at $141.0\ \Omega$. The two-terminal value $R_{12,12}$ rises from $929.7$ to $1059.7\ \Omega$, by the $50+80\ \Omega$ in the current path. Before this addition it is $929.7\ \Omega$ at both field signs.

A real voltmeter draws some current. If its resistance is $R_M$ and it shows a voltage $U$, it takes $U/R_M$ out at $k$ and returns it at $l$, so that $U=R_{mn,kl}I-R_{kl,kl}U/R_M$ and

$$\frac UI=\frac{R_{mn,kl}}{1+R_{kl,kl}/R_M}.$$

For $R_M=10\ \mathrm{M\Omega}$ the correction is about $1\times10^{-4}$ of the reading. After the exchange, $R_{mn,mn}$ takes the place of $R_{kl,kl}$. These are $930$ and $960\ \Omega$ here, so the two corrections nearly cancel in the comparison and leave a relative difference of about $3\times10^{-6}$.

A field that is not reversed does more harm. Suppose a remanent field $b$ stays fixed while the applied field changes sign. The compared readings are then taken at $B+b$ and $-B+b$. The theorem turns the second into $R_{12,34}(B-b)$, and the mismatch is

$$R_{12,34}(B+b)-R_{12,34}(B-b)=\frac{2b}{ne}$$

for the uniform sample with long arms. With $b=1$ mT this is $4.16\ \Omega$, and the finite-element cross gives $4.15\ \Omega$, about $3\%$ of the reading. The theorem has not failed: its condition that all fields be reversed was not met. Exchanging the leads at one polarity avoids this mismatch, since both readings see the same total field. The density is still wrong by $b/B=2\%$ if the applied field is used in place of the total.

The chosen density and mobility are rough typical values for a GaAs/AlGaAs electron gas at 77 K. The single relaxation time is a doubtful assumption there. The Fermi energy is $10.7$ meV and $k_BT$ is $6.6$ meV, so electrons over a wide range of energies carry the current. As an example, let the relaxation time grow in proportion to energy, with the density and the zero-field mobility held fixed. The odd part rises to $124.4\ \Omega$, and the density read from it falls to $2.5\times10^{11}\ \mathrm{cm^{-2}}$, $16\%$ below the input. In a real device the shift depends on the scattering mechanism, and it can be larger than this: scattering by remote charged impurities alone makes the relaxation time grow faster than in proportion to energy. Reciprocity is unaffected: $R_{12,34}(B)$ and $R_{34,12}(-B)$ are both $163.6\ \Omega$, because the averaged conductivity still obeys $\sigma(-B)=\sigma(B)^{T}$. Exchanging leads removes the misalignment, but it does not correct the relation between Hall resistance and density.

Three other neglected effects can be estimated, and each is small for these parameters. The mean free path, estimated at the Fermi velocity, is $0.9$ µm, or $4.5\%$ of the arm width, so a local conductivity is a fair description. The Landau level spacing is $1.3\%$ of $k_BT$. At a current of $1$ µA, an electron gains about $10^{-3}k_BT$ from the field over one mean free path, which supports the use of linear response. The theorem depends on these conditions unequally. A long mean free path would invalidate the Drude calculation of $G$, but not the proof, which needs only the Onsager relation, conservation and a solvable linear problem. A current large enough to make the response nonlinear removes the matrix $G$ on which the proof rests, and the equality is then no longer guaranteed.

## Numbers as computed

```
sheet density: 3.00e+11 cm^-2
mobility: 1.00e+05 cm2/Vs
field B: 0.050 T; temperature: 77 K
mobility times field: 0.500 (no unit)
sheet resistance rho0: 208.050 ohm
ideal Hall resistance B/(ne): 104.025 ohm
G(+B) row 1, mS:   1.71256  -0.47999  -0.56578  -0.66679
G(+B) row 2, mS:  -0.46939   1.60089  -0.66074  -0.47076
G(+B) row 3, mS:  -0.80735  -0.43065   1.67322  -0.43521
G(+B) row 4, mS:  -0.43582  -0.69024  -0.44670   1.57276
G(-B) row 1, mS:   1.71256  -0.46939  -0.80735  -0.43582
G(-B) row 2, mS:  -0.47999   1.60089  -0.43065  -0.69024
G(-B) row 3, mS:  -0.56578  -0.66074   1.67322  -0.44670
G(-B) row 4, mS:  -0.66679  -0.47076  -0.43521   1.57276
G31 G42 - G32 G41 at +B: 0.36958 mS^2
principal minor D at +B: 2.62135 mS^3
R_12,34(+B): 140.9870 ohm
R_34,12(-B): 140.9870 ohm
R_12,34(-B): -66.4650 ohm
R_34,12(+B): -66.4650 ohm
largest reciprocity gap, all pairs: 1.9e-11 ohm
largest gap, random 6-terminal matrices: 4.4e-16 (model units)
two-terminal R_12,12 at +B and -B: 929.7348 929.7348 ohm
R_12,34 at zero field: 37.2540 ohm
field-even part from one polarity: 37.2610 ohm
field-odd (Hall) part from one polarity: 103.7260 ohm
density read from Hall part: 3.0087e+11 cm^-2
series contact resistances 1-4: 50.0 80.0 120.0 60.0 ohm
with them: R_12,34 140.9870 ohm, R_12,12 1059.7348 ohm
square test: computed 232.615 ohm, exact 232.607 ohm
mesh shift of R_12,34, cell 1.25 to 0.625 um: -0.0485 ohm
remanent field: 1.0 mT
mismatch it causes: 4.1508 ohm; 2b/(ne): 4.1610 ohm
Fermi energy: 10.72 meV; kT: 6.64 meV
tau ~ energy: R_12,34(+B) 163.5597, R_34,12(-B) 163.5597 ohm
tau ~ energy: Hall part 124.437 ohm
tau ~ energy: density read 2.508e+11 cm^-2
mean free path: 0.904 um; arm width: 20 um
mean free path / arm width: 0.0452 (no unit)
Landau spacing / kT: 0.0130 (no unit)
current: 1.0 uA; energy gain per free path / kT: 1.42e-03
probe-pair resistance / 10 Mohm voltmeter: 9.60e-05 (no unit)
```
